\section*{The Thermochemical Lifetime Law of Gate Dielectrics: A Guided Derivation}

\section*{The problem}

A gate insulator of relative permittivity $\varepsilon_r$ carries a uniform macroscopic field $F$ at temperature $T$. It contains many polar bonds, each of which can break by thermal activation. The insulator fails when a fraction $f$ of the bonds has broken. How does the time to failure $t_F$ depend on $F$ and $T$?

A bond is described by one coordinate $x$, with an energy $U(x)$ that has a well at $x_0$ and a saddle at $x_s$. Beyond the saddle the bond is broken. The zero-field barrier is $H_0=U(x_s)-U(x_0)$. Dipoles are counted by their component along the field. Energies are in eV, dipoles in $e\,$\AA\ and fields in MV/cm, with $1\ \mathrm{MV/cm}=0.01\ \mathrm{V/\mbox{\AA}}$. The elementary charge is $e$, and $k_B$ is Boltzmann's constant.

\section*{(a) Which dipole lowers the barrier?}

\emph{The bond has dipole $\mu(x)$ and polarizability $\alpha(x)$ and sits in a local field $F_l$. Find the barrier to second order in $F_l$. What does a dipole independent of $x$ contribute?}

\medskip\noindent\textbf{Solution.} The energy is
\begin{equation}
W(x,F_l)=U(x)-\mu(x)F_l-\tfrac12\alpha(x)F_l^2 .
\end{equation}
Let $x_*(F_l)$ be a stationary point, well or saddle, and $E_*(F_l)=W(x_*(F_l),F_l)$ its energy. By the chain rule,
\begin{equation}
\frac{dE_*}{dF_l}=\frac{\partial W}{\partial x}\frac{dx_*}{dF_l}+\frac{\partial W}{\partial F_l}
=-\mu(x_*)-\alpha(x_*)F_l ,
\end{equation}
because $\partial W/\partial x=0$ at $x_*$. The shift of the stationary point therefore does not enter at first order. It does enter at second order. Differentiating $U'(x_*)-\mu'(x_*)F_l-\frac12\alpha'(x_*)F_l^2=0$ and setting $F_l=0$ gives $U''x_*'=\mu'$, so
\begin{equation}
\left.\frac{d^2E_*}{dF_l^2}\right|_0=-\mu'x_*'-\alpha=-\frac{\mu'^2}{U''}-\alpha .
\end{equation}
In the well $U''=K_0>0$; at the saddle $U''=-|K_s|$. Subtracting well from saddle,
\begin{equation}
B=H_0-\Delta p\,F_l+\tfrac12\left[\frac{\mu_0'^2}{K_0}+\frac{\mu_s'^2}{|K_s|}-\Delta\alpha\right]F_l^2+\dots
\label{eq:B}
\end{equation}
with $\Delta p=\mu(x_s)-\mu(x_0)$ and $\Delta\alpha=\alpha(x_s)-\alpha(x_0)$.

A dipole independent of $x$ lowers well and saddle equally and contributes nothing to $B$. To first order in the field, a permanent dipole thus affects the barrier only through its change between the intact bond and the transition state. The attempt frequency of part (c) also shifts at first order, but this is a small effect when $B\gg k_BT$ and $\Delta p$ is not small. At second order its slopes $\mu_0'$ and $\mu_s'$ matter as well. If $\Delta p<0$, a weak field raises the barrier and protects the bond. From here on $\Delta p>0$ and, until part (e), the quadratic term is dropped.

\section*{(b) The field at the bond}

\emph{Express $F_l$ through $F$, and justify the coupling $-pF_l$ when the surroundings are themselves polarizable.}

\medskip\noindent\textbf{Solution.} Cut a sphere around the bond and treat the matter outside it as a continuum of polarization $P$. At angle $\theta$ from $P$ the wall carries the charge density $-P\cos\theta$, which produces at the centre the field
\begin{equation}
\frac{1}{4\pi\varepsilon_0}\int P\cos^2\theta\,d\Omega=\frac{P}{3\varepsilon_0}.
\end{equation}
Equal dipoles inside the sphere contribute in proportion to $\sum(3z^2-r^2)/r^5$. In cubic surroundings the sums of $x^2/r^5$, $y^2/r^5$ and $z^2/r^5$ are equal, so this vanishes. With $P=\varepsilon_0(\varepsilon_r-1)F$,
\begin{equation}
F_l=F+\frac{P}{3\varepsilon_0}=\frac{\varepsilon_r+2}{3}\,F .
\end{equation}
A direct sum over thirteen planes of a simple cubic lattice polarized along the plane normal gives $0.33333$ for the coefficient of $P/\varepsilon_0$. An amorphous oxide is cubic at best on average, so for it the factor is an approximation.

For the coupling, let $d$ collect the induced dipoles of all sites, the bond site included, $a$ their common polarizability, $p$ the bond dipole, $E$ the applied field and $\mathsf T$ the symmetric matrix giving the field of one dipole at another. The energy is
\begin{equation}
W=\frac{d^{\mathsf t}d}{2a}-\tfrac12(d+p)^{\mathsf t}\mathsf T(d+p)-(d+p)^{\mathsf t}E .
\end{equation}
Minimizing over $d$ gives $d/a=\mathsf T(d+p)+E$, or $d=\mathsf G(E+\mathsf Tp)$ with $\mathsf G=(1/a-\mathsf T)^{-1}$. At the minimum, the change of $d$ does not contribute to the derivative with respect to $p$:
\begin{equation}
\frac{\partial W}{\partial p}=-\mathsf T(d+p)-E=-(1+\mathsf{TG})E-(\mathsf T+\mathsf{TGT})p .
\end{equation}
Integration over $p$ yields $-p^{\mathsf t}(1+\mathsf{TG})E$ plus a term quadratic in $p$. The latter does not depend on the field and belongs to $U(x)$. The vector $(1+\mathsf{TG})E$ is the local field present without the bond dipole $p$, so the coupling is $-pF_l$. At a site of cubic symmetry this is the Lorentz field found above, provided that the bond site is as polarizable as the others. The midpoint between two neighbours is not such a site: in a simple cubic lattice of point dipoles the field there is several times larger for a pair along the field and of opposite sign for a pair across it. A less polarizable site feels a smaller field.

This was tested on $3\times3\times11$ polarizable points with the field along the long axis. The field at the central site is $1.648$ times the applied one, and the cross term of the minimized energy equals minus this factor to within $10^{-8}$.

To first order the barrier is now
\begin{equation}
B=H_0-p_{\rm eff}F,\qquad p_{\rm eff}=\frac{\varepsilon_r+2}{3}\,\Delta p .
\end{equation}
Here $\Delta p$ is the bare dipole change. A Born effective charge, defined by the force per unit macroscopic field with all other nuclei clamped, already contains the electronic reaction of the medium. Multiplying it by the full local-field factor would count that reaction twice.

\section*{(c) The breaking rate}

\emph{Find the rate $k$ for a coordinate of mass $m$ in thermal equilibrium in the well, if no trajectory that crosses the saddle returns.}

\medskip\noindent\textbf{Solution.} The rate is the probability density at the saddle times the mean outward velocity. The Maxwell distribution gives
\begin{equation}
\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\,e^{-mv^2/2k_BT}dv=\sqrt{\frac{m}{2\pi k_BT}}\,\frac{k_BT}{m}=\sqrt{\frac{k_BT}{2\pi m}} .
\end{equation}
The density at the saddle is $e^{-W(x_s)/k_BT}$ divided by $\int e^{-W/k_BT}dx$ over the well. For $B\gg k_BT$ the bottom of the well dominates the integral, and the harmonic approximation gives $e^{-W(x_0)/k_BT}\sqrt{2\pi k_BT/K_0}$. Hence
\begin{equation}
k=\sqrt{\frac{k_BT}{2\pi m}}\sqrt{\frac{K_0}{2\pi k_BT}}\,e^{-B/k_BT}=\nu e^{-B/k_BT},\qquad \nu=\frac1{2\pi}\sqrt{\frac{K_0}{m}} .
\end{equation}

\section*{(d) The lifetime}

\emph{The bonds are aligned, break independently and do not heal, and $f$ depends on neither $F$ nor $T$. Find $\ln t_F$, its field slope and its activation energy.}

\medskip\noindent\textbf{Solution.} The number $N$ of intact bonds obeys $dN/dt=-kN$, so $N=N_0e^{-kt}$. Failure at $N=(1-f)N_0$ gives $t_F=-\ln(1-f)/k$. Inserting $k$ and taking the logarithm,
\begin{equation}
\boxed{\;\ln t_F=\ln\frac{-\ln(1-f)}{\nu}+\frac{H_0-p_{\rm eff}F}{k_BT}\;}
\label{eq:law}
\end{equation}
where times are in seconds and $\nu$ is in hertz. The field slope at fixed $T$ and the activation energy at fixed $F$ are
\begin{equation}
\gamma=-\frac{\partial\ln t_F}{\partial F}=\frac{p_{\rm eff}}{k_BT},\qquad
\frac{\partial\ln t_F}{\partial(1/k_BT)}=H_0-p_{\rm eff}F .
\end{equation}
Both express the single term $p_{\rm eff}F/k_BT$: the slope falls as $1/T$, and the activation energy falls linearly with field. Data at several temperatures can thus test the law more sharply than one straight line.

The assumption of no healing can be made quantitative. With a reverse rate $k_r$ the broken fraction $n$ obeys $dn/dt=k(1-n)-k_rn$, and from $n(0)=0$
\begin{equation}
n=\frac{k}{k+k_r}\left[1-e^{-(k+k_r)t}\right].
\end{equation}
For $(k+k_r)t\ll1$ this is $kt$, as before. For $k_rt\gg1$ it saturates, and if $k/(k+k_r)<f$ this mechanism never causes failure. The law therefore needs $k_rt_F\ll1$. If the reverse attempt frequency is also $\nu$, the reverse barrier must exceed $k_BT\ln(\nu t_F)$ by several $k_BT$.

\section*{(e) How straight is the line?}

\emph{Take $U=H_0(3y^2-2y^3)$ with $y=x/L$, and $\mu=qx$, so that $\Delta p=qL$. Find the barrier without expanding in the field. Does a line fitted at high field over- or underestimate the lifetime at low field?}

\medskip\noindent\textbf{Solution.} With $g=p_{\rm eff}F$ the energy is $W=H_0(3y^2-2y^3)-gy$. Its stationary points satisfy $6H_0y(1-y)=g$, hence
\begin{equation}
y_\pm=\tfrac12(1\pm r),\qquad r=\sqrt{1-\frac{2g}{3H_0}} ,
\end{equation}
with the saddle at $y_+$ and the well at $y_-$. Since $y_++y_-=1$ and $y_+y_-=(1-r^2)/4$,
\begin{align}
y_+-y_-&=r,\qquad y_+^2-y_-^2=r,\\
y_+^3-y_-^3&=r\left[(y_++y_-)^2-y_+y_-\right]=\tfrac14r(3+r^2).
\end{align}
With $g=\frac32H_0(1-r^2)$ the barrier becomes
\begin{align}
B&=H_0\left[3r-\tfrac12r(3+r^2)\right]-gr\nonumber\\
&=\tfrac12H_0r\left[(3-r^2)-3(1-r^2)\right]=H_0r^3 .
\end{align}
In terms of the field,
\begin{equation}
B=H_0\left(1-\frac{F}{F_c}\right)^{3/2},\qquad F_c=\frac{3H_0}{2p_{\rm eff}} .
\end{equation}
The expansion $B=H_0-p_{\rm eff}F+p_{\rm eff}^2F^2/(6H_0)+\dots$ agrees with Eq.~(\ref{eq:B}): here $K_0=|K_s|=6H_0/L^2$, and the bracket there equals $q^2L^2/(3H_0)$.

The well curvature in the field is $6H_0r/L^2$, so the attempt frequency becomes $\nu\sqrt r$ and
\begin{equation}
\ln t_F=\ln\frac{-\ln(1-f)}{\nu}-\tfrac12\ln r+\frac{H_0r^3}{k_BT}.
\end{equation}
Using $dr/dF=-1/(2rF_c)$,
\begin{equation}
-\frac{\partial\ln t_F}{\partial F}=\gamma r-\frac{1}{4r^2F_c}.
\label{eq:slope}
\end{equation}
The slope seen in a high-field test is smaller than $\gamma$, and the dipole change read from it is too small.

Both $r^3=(1-F/F_c)^{3/2}$ and $-\ln r$ are convex in $F$, so $\ln t_F$ is convex wherever this harmonic formula holds, that is for $B\gg k_BT$. The residuals of a least-squares line sum to zero and are uncorrelated with $F$, so they must change sign twice: the line cuts the curve twice within the fitted range. Outside that range it lies below the curve. Extrapolation to low field then underestimates the lifetime, provided that the bonds are aligned, $T$ is fixed and this one mechanism acts at all the fields concerned.

\section*{(f) Bonds in random directions}

\emph{Let the bond directions be isotropic, with barrier $H_0-p_{\rm eff}Fu$ and $u=\cos\theta$. What happens to the law for small $f$?}

\medskip\noindent\textbf{Solution.} With $k(0)=\nu e^{-H_0/k_BT}$ and $s=p_{\rm eff}F/k_BT$, the mean rate is
\begin{equation}
\langle k\rangle=\frac{k(0)}2\int_{-1}^{1}e^{su}du=k(0)\frac{\sinh s}{s}.
\end{equation}
As long as even the best aligned bonds are mostly intact, $t_F\simeq f/\langle k\rangle$. Relative to aligned bonds the lifetime grows by $se^s/\sinh s\simeq2s$ for large $s$. The condition on the best aligned bonds, $k(0)e^st_F\ll1$, then reads $2sf\ll1$. The slope is
\begin{equation}
-\frac{\partial\ln t_F}{\partial F}=\gamma\left(\coth s-\frac1s\right).
\end{equation}
For $s\gg1$ this is $\gamma(1-1/s)$, a nearly straight line. For $s\ll1$ it is $\gamma s/3$, and $\ln t_F$ falls quadratically, since bonds helped and hindered by the field cancel at first order. Linearity thus requires either alignment or strong coupling. Because the slope grows with $F$, $\ln t_F$ is concave here, and a line fitted at high field overestimates the lifetime at low field. This is opposite to the effect of the curved barrier in part (e), so with random directions the sign of the extrapolation error is not fixed in general.

\section*{(g) A gate oxide on silicon carbide}

\emph{Evaluate the law for a 50 nm SiO$_2$ gate oxide on 4H-SiC at $150\,^\circ$C, stressed at 9 MV/cm and used at 4 MV/cm (45 V and 20 V). Take $H_0=2.8$ eV, $L=1.6$ \AA, $q=4e$, $\varepsilon_r=3.9$, $f=10^{-3}$ and the reduced Si--O mass, 10.19 u.}

\medskip\noindent\textbf{Solution.} These are rough model inputs. The dipole change is $\Delta p=4\times1.6=6.4\ e\,$\AA\ and the local-field factor is $5.9/3=1.967$, so $p_{\rm eff}=12.59\ e\,$\AA. One MV/cm lowers the barrier by $0.1259$ eV. With $k_BT=0.03646$ eV,
\begin{equation}
\gamma=\frac{0.1259}{0.03646}=3.45\ \mathrm{cm/MV}.
\end{equation}
The linear barrier is $2.8-9(0.1259)=1.667$ eV at stress and $2.297$ eV in use. With $\nu=1.25\times10^{13}$ Hz,
\begin{equation}
t_F(9)=\frac{10^{-3}}{1.25\times10^{13}\ \mathrm{Hz}}\,e^{1.667/0.03646}\simeq5.7\times10^{3}\ \mathrm{s},
\end{equation}
and $t_F(4)\simeq1.8\times10^{11}$ s, about 5700 years.

The full barrier of part (e) has $F_c=33.4$ MV/cm, far above the breakdown field of real SiO$_2$, roughly 10 to 12 MV/cm, so $F_c$ is only a parameter of the curve. At stress it is $1.747$ eV, which is $0.080$ eV above the linear value. That is $2.2\,k_BT$, and the lifetime rises to $5.6\times10^4$ s, ten times the linear result. In use it is $2.8\times10^{11}$ s, 1.6 times the linear result. The activation energy found from the numerically integrated flux $5$ K above and below the working temperature agrees with the full barrier at stress to about $10^{-4}$ eV.

A line fitted to five full-barrier lifetimes between 8 and 10 MV/cm misses none of them by more than $0.016$ in $\ln t_F$, yet its slope is $2.94$ cm/MV, 15\% below $\gamma$. Equation~(\ref{eq:slope}) gives the same slope at 9 MV/cm. Extended to 4 MV/cm, the line predicts $1.4\times10^{11}$ s, half the full value. Straightness over a narrow range therefore does not show that the zero-field slope has been measured.

For random directions and the linear barrier, $s=31.1$ at stress. The lifetime is 63 times that of aligned bonds, close to $2s=62$, and the slope falls by 3\% to $3.34$ cm/MV.

\section*{(h) What the model leaves out}

\emph{Size the neglected effects for these numbers and compare the model with real oxides.}

\medskip\noindent\textbf{Solution.} A polarizability change of 1 \AA$^3$ shifts the barrier at stress by $0.001$ eV, which is small beside $k_BT$. Quantum motion of the nuclei, for a harmonic well and a parabolic barrier of the same frequency, multiplies the rate by $\sinh(b/2)/\sin(b/2)=1.18$ with $b=h\nu/k_BT$. This value rests on the model frequency of about 420 cm$^{-1}$; for a frequency near the Si--O stretch, about 1070 cm$^{-1}$, the same formula gives about 3. Healing within the linear-law use life is excluded if the reverse barrier lies several $k_BT$ above $2.04$ eV, a demanding condition.

Trapped charge can matter more than the polarizability change or the quantum motion. Close to an individual trapped charge the field shift exceeds the estimate that follows, which treats the charge as smeared out. A uniform sheet of $10^{12}$ charges per cm$^2$ changes the field on one side by at most $eN_t/(\varepsilon_0\varepsilon_r)=0.46$ MV/cm, where $N_t$ is the sheet density, and the linear-law lifetime by a factor of up to $e^{\gamma(0.46)}\simeq5$.

The electron current is a further serious omission. For a metal-like emitter, a triangular barrier of $2.7$ eV without image lowering and an oxide mass of $0.42$ electron masses, the tunnelling current at $150\,^\circ$C is $0.05$ A/cm$^2$ at stress and $1.6\times10^{-13}$ A/cm$^2$ in use, where most of it comes from thermally excited electrons. Over the linear-law lifetimes the fluence is 290 C/cm$^2$ and $0.03$ C/cm$^2$. If the oxide tolerates a fluence of the order of 10 C/cm$^2$, damage driven by the current may well come first at 9 MV/cm. A stress test there need not probe the mechanism that acts at 4 MV/cm, and the argument of part (e) for a cautious extrapolation then loses its premise.

Thickness, temperature and use field are in the range of silicon carbide power transistors, and measured field slopes of silicon dioxide are roughly a few cm/MV. The charge $4e$ is a high choice: it is the full formal charge of silicon, whereas the Si--O bond is partly covalent. Half the charge would halve $\gamma$. The inputs also cannot describe the ordinary Si--O bonds: the bond coordinate alone has the polarizability volume $q^2/(4\pi\varepsilon_0K_0)\simeq35$ \AA$^3$, whereas $\varepsilon_r=3.9$ and the Lorentz field allow about $5.3$ \AA$^3$ for a whole SiO$_2$ unit with its four bonds at a density of 2.2 g/cm$^3$. At most about 4\% of the bonds, if aligned, or 11\%, if random, could be this soft and this highly charged. The agreement in slope thus rests on the chosen charge; it neither confirms the model nor identifies the bond. Real oxides also break the assumption of a uniform field, through trapped charge, thin spots and defects; the charge sheet above can already change the lifetime by a factor of up to about five. Failure begins at the weakest place, so lifetimes scatter and depend on area. The 5700 years describe uniform bond breaking in this model and are not a device rating.

\section*{Computed values}
\begin{verbatim}
Zero-field barrier: 2.80 eV
Bond displacement to saddle: 1.60 angstrom
Effective moving charge: 4.0 e
Reduced Si-O mass: 10.19 u
Relative permittivity: 3.9 (dimensionless)
Critical broken fraction: 0.0010 (dimensionless)
Temperature: 423.15 K
Thermal energy: 0.03646 eV
Oxide thickness: 50 nm
Stress field: 9.0 MV/cm
Use field: 4.0 MV/cm
Stress voltage: 45.0 V
Use voltage: 20.0 V
Lattice-sum Lorentz coefficient: 0.33333 (dimensionless)
Cluster local/applied field: 1.6482 (dimensionless)
Local-field factor: 1.9667 (dimensionless)
Bare dipole change: 6.40 e angstrom
Effective dipole change: 12.587 e angstrom
Attempt frequency: 1.254e+13 Hz
Linear-law field slope gamma: 3.4518 cm/MV
Linear barrier at stress: 1.6672 eV
Linear barrier at use: 2.2965 eV
Linear-law lifetime at stress: 5.733e+03 s
Linear-law lifetime at use: 1.794e+11 s
Linear-law lifetime at use: 5.685e+03 years
Field where full barrier vanishes: 33.37 MV/cm
Full barrier at stress: 1.7474 eV
Full barrier at use: 2.3119 eV
Activation energy from temperature at stress: 1.7473 eV
Full-shape lifetime at stress: 5.613e+04 s
Full-shape lifetime at use: 2.832e+11 s
Full-shape local slope at stress: 2.9393 cm/MV
Fitted slope over 8 to 10 MV/cm: 2.9392 cm/MV
Largest fit error in ln lifetime: 0.0153 (dimensionless)
Fit-extrapolated lifetime at use: 1.374e+11 s
Full/extrapolated lifetime at use: 2.061
Reduced coupling s at stress: 31.066 (dimensionless)
Random/aligned lifetime at stress: 63.08
Random-direction slope at stress: 3.3389 cm/MV
Barrier shift per 1 cubic angstrom: 0.00109 eV
Nuclear quantum rate factor: 1.1838 (dimensionless)
Trapped sheet density considered: 1.0e+12 cm^-2
Largest trapped-charge field shift: 0.4640 MV/cm
Lifetime factor from that shift: 4.961
Reverse barrier for healing in use life: 2.045 eV
Electron barrier: 2.70 eV
Oxide tunnelling mass: 0.42 electron masses
Tunnelling current at stress: 5.013e-02 A/cm2
Tunnelling current at use: 1.552e-13 A/cm2
Fluence over linear stress life: 2.874e+02 C/cm2
Fluence over linear use life: 2.784e-02 C/cm2
\end{verbatim}
